# Discretised Berry phase: response of a Rice–Mele chain near gap closure

## Statement

For an isolated filled band group and a closed string of $N$ equal steps,

$$\phi_N=-\operatorname{Im}\ln\prod_{j=0}^{N-1}\det S(k_j,k_{j+1}),\qquad S_{mn}=\langle u_{m,k_j}|u_{n,k_{j+1}}\rangle ,$$

with $u_{n,k_N}=e^{-i\mathbf b\cdot\mathbf r}u_{n,k_0}$. Modulo $2\pi$, $\phi_N$ is invariant under unitary mixing at each $k$. For smoothly varying bands its error is $O(1/N^2)$. With $e>0$, occupation $f$ per band and cell volume $V$,

$$\mathbf P_{\rm el}=-\frac{fe}{V}\sum_i\mathbf a_i\frac{\langle\phi_i\rangle}{2\pi}\quad\text{modulo } \frac{fe\mathbf R}{V},$$

where $\mathbf R$ is a lattice vector and $\langle\phi_i\rangle$ averages strings along $\mathbf b_i$ on a continuous branch.

**Model.** Both orbitals of a cell have the same coordinate $x=Ra$, with $R$ an integer. With $\theta=ka$ and $t_1,t_2>0$,

$$H=\mathbf d\cdot\boldsymbol\sigma,\qquad \mathbf d=(t_1+t_2\cos\theta,\;t_2\sin\theta,\;\Delta).$$

The lower band is filled. Let $g^2=(t_1-t_2)^2+\Delta^2$, so that the gap is $2g$, and $W^2=(t_1+t_2)^2+\Delta^2$. To leading order in $1/N$, the mesh error is

$$\boxed{\varepsilon=\phi_N-\phi=-\left(\frac{2\pi}{N}\right)^2\frac{\Delta\,t_2^2\,\mathcal E(m)}{6g^2W}},\qquad m=1-\frac{g^2}{W^2},$$

where $\mathcal E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2x}\,dx$.

## Question

Take assumed ratios $t_1/t_2=$ 1.06 and $\Delta/t_2=$ 0.08, with $N=$ 200. How does $\varepsilon$ respond to each change below, made separately at fixed $t_2$?

**Reasoning**

- **$N$ doubled:** the factor $1/N^2$ leaves a quarter of the error.
- **$\Delta$ reversed:** $g$ and $W$ stay fixed, so $\varepsilon$ changes sign.
- **$\Delta$ and $t_1-t_2$ halved:** $\Delta/g^2$ doubles. If $N\to\infty$ is taken before $g\to0$, the boxed formula applies with $W\to2t_2$ and $\mathcal E\to1$, so the error ratio tends to 2. At the given $N$ and assumed ratios it is 2.02.
- **$t_1-t_2$ reversed:** $g$ and the sign of $\varepsilon$ stay fixed. $W$ falls and $\mathcal E$ rises, so $|\varepsilon|$ grows.

**Calculation**

| Case | $\varepsilon$, formula (mrad) | $\varepsilon$, link sum minus integral (mrad) |
|---|---:|---:|
| Initial chain | −0.641 | −0.641 |
| $N$ doubled | −0.160 | −0.160 |
| $\Delta$ reversed | 0.641 | 0.641 |
| $\Delta$, $t_1-t_2$ halved | −1.30 | −1.30 |
| $t_1-t_2$ reversed | −0.681 | −0.682 |

For the chain $V$ becomes $a$, and $P_{\rm el}=-fe\phi/(2\pi)$. With $f=2$, the initial mesh shifts $P_{\rm el}$ by 2.04 × 10⁻⁴ $e$; reversing $\Delta$ reverses this shift.

## Proof

**Invariance.** Mixing by $U_j$ gives $S\to U_j^\dagger SU_{j+1}$. Each $\det U_j$ meets its complex conjugate in the closed product, and they cancel.

**Order.** Exchanging the ends of a link turns $S$ into $S^\dagger$ and reverses its phase. In a smooth gauge, expansion about the midpoint therefore has odd powers of the step $h$: $h\operatorname{tr}A+O(h^3)$, with $A_{mn}=i\langle u_m|\partial_k u_n\rangle$. The midpoint sum of the smooth periodic $\operatorname{tr}A$ converges faster than any power of $1/N$. The $N$ cubic terms leave $O(1/N^2)$.

**Coefficient.** Let $E=|\mathbf d|$. The filled state has Bloch vector $\mathbf s=-\mathbf d/E$, and its Berry phase is $-\Omega/2$, where $\Omega$ is the oriented solid angle enclosed by $\mathbf s$. The discrete phase replaces the curve by a geodesic polygon. An arc of length $\ell$ and geodesic curvature $\kappa$ loses area $\kappa\ell^3/12$ to its chord at leading order. Since $\ell=|\mathbf s'|h$ with $h=2\pi/N$, and $\kappa|\mathbf s'|^3=\mathbf s\cdot(\mathbf s'\times\mathbf s'')$,

$$\varepsilon=\frac{h^2}{24}\int_0^{2\pi}\mathbf s\cdot(\mathbf s'\times\mathbf s'')\,d\theta
=-\frac{h^2}{24}\int_0^{2\pi}\frac{\Delta t_2^2}{E^3}\,d\theta ,$$

because $\mathbf d\cdot(\mathbf d'\times\mathbf d'')=\Delta t_2^2$. Writing $E^2=W^2[1-m\sin^2(\theta/2)]$ gives

$$\int_0^{2\pi}\frac{d\theta}{E^3}=\frac{4\mathcal E(m)}{g^2W},$$

which yields the boxed result.